\section*{Hong-Ou-Mandel visibility at a lossless 60:40 beam splitter}

\section{Problem}

Two single photons arrive together at a beam splitter, one in each input port. The splitter is a silicon waveguide coupler that sends 60 percent of the light to one output and 40 percent to the other. It is lossless, and the photons are perfectly indistinguishable: they have the same time shape, colour and polarization. A detector watches each output, and a coincidence is an event with one photon in each output.

Let $T=0.60$ be the probability that a single photon is transmitted and $R=1-T=0.40$ the probability that it is reflected. Let $P_{\rm ind}$ be the coincidence probability for indistinguishable photons, and $P_{\rm dist}$ that for photons made fully distinguishable with the splitter unchanged, for instance by detuning one of them by many linewidths, with the detection windows unchanged. The visibility, normalised to the distinguishable rate, is
\begin{equation}
V=\frac{P_{\rm dist}-P_{\rm ind}}{P_{\rm dist}}
=1-\frac{P_{\rm ind}}{P_{\rm dist}} .
\label{eq:def}
\end{equation}

(a) Estimate $V$ from the way it must scale with the imbalance $\varepsilon=T-R$. (b) Calculate $V$ without approximation. (c) Compare the two results and find where the estimate fails. (d) Find how $V$ changes when the photons or the detection are imperfect, and size the changes for a silicon colour centre.

\section{First estimate by scaling}

A coincidence can arise in two ways: both photons are transmitted, or both are reflected. Each transmission contributes an amplitude of size $\sqrt T$ and each reflection one of size $\sqrt R$, so the two paths have amplitudes of size $T$ and $R$. For indistinguishable photons at a balanced splitter they cancel; this is the Hong-Ou-Mandel effect. Assume for now that they keep opposite signs when the splitter is unbalanced. The amplitude left over is then of size $|T-R|=|\varepsilon|$, and the coincidence probability scales as $\varepsilon^2$.

Distinguishable photons at a balanced splitter choose their outputs independently, and half of the pairs give a coincidence. For small imbalance we keep this value, $P_{\rm dist}\approx 1/2$. Then
\begin{equation}
V\approx 1-\frac{\varepsilon^2}{1/2}=1-2\varepsilon^2 .
\label{eq:estimate}
\end{equation}
With $\varepsilon=0.60-0.40=0.20$ this gives $V\approx1-0.08=0.92$. Two points were taken on trust: the opposite signs away from balance, and the constant $P_{\rm dist}$. The full calculation settles both.

\section{Exact solution}

\subsection{What losslessness implies}

Let $a_1^\dagger,a_2^\dagger$ create a photon in the inputs and $a_3^\dagger,a_4^\dagger$ in the outputs. The splitter is linear, so
\begin{equation}
a_1^\dagger\to U_{11}a_3^\dagger+U_{21}a_4^\dagger,\qquad
a_2^\dagger\to U_{12}a_3^\dagger+U_{22}a_4^\dagger .
\label{eq:modes}
\end{equation}
Without loss, the matrix $U$ is unitary: its rows and columns are normalised and mutually orthogonal. We call the path $1\to3$ transmission, so $|U_{11}|^2=T$. Normalisation of the first column gives $|U_{21}|^2=1-T=R$, and that of the first row gives $|U_{12}|^2=R$. The second column then gives $|U_{22}|^2=T$. A lossless splitter therefore has the same $T$ from both sides.

Orthogonality of the columns reads
\begin{equation}
U_{11}U_{12}^*+U_{21}U_{22}^*=0 .
\end{equation}
Multiply by $U_{12}U_{22}$ and use $|U_{12}|^2=R$, $|U_{22}|^2=T$:
\begin{equation}
R\,U_{11}U_{22}+T\,U_{12}U_{21}=0 .
\label{eq:sign}
\end{equation}
The product for two transmissions and the product for two reflections thus have opposite signs at any splitting ratio. This confirms the first assumption of the estimate.

\subsection{Indistinguishable photons}

The input state is $a_1^\dagger a_2^\dagger|0\rangle$. Insert Eq.~(\ref{eq:modes}) and multiply out; creation operators commute, so the two mixed terms combine:
\begin{align}
a_1^\dagger a_2^\dagger|0\rangle\to\big[&U_{11}U_{12}(a_3^\dagger)^2
+(U_{11}U_{22}+U_{12}U_{21})a_3^\dagger a_4^\dagger\nonumber\\
&+U_{21}U_{22}(a_4^\dagger)^2\big]|0\rangle .
\label{eq:out}
\end{align}
The state $a_3^\dagger a_4^\dagger|0\rangle$ is normalised, so the coincidence amplitude is $A=U_{11}U_{22}+U_{12}U_{21}$. Equation~(\ref{eq:sign}) gives $U_{12}U_{21}=-(R/T)U_{11}U_{22}$ for $T\neq0$, hence
\begin{equation}
A=U_{11}U_{22}\left(1-\frac RT\right),\qquad
P_{\rm ind}=|A|^2=T^2\left(1-\frac RT\right)^2=(T-R)^2 .
\label{eq:pind}
\end{equation}
For $T=0$ only $U_{12}U_{21}$ remains and $|A|^2=R^2$, which agrees with the same formula. The phases of the matrix elements have dropped out, so the result does not depend on the phase convention chosen for the splitter.

The other outcomes check the bookkeeping. Since $(a_3^\dagger)^2|0\rangle=\sqrt2\,|2,0\rangle$, the probability of finding both photons in output 3 is $2|U_{11}U_{12}|^2=2TR$, and output 4 gives the same. The sum is $(T-R)^2+4TR=(T+R)^2=1$, as it must be.

\subsection{Distinguishable photons}

Now let the photons be in orthogonal internal states $u$ and $v$. Two transmissions leave $u$ in output 3 and $v$ in output 4; two reflections leave them the other way round. These final states are orthogonal, even if the detectors do not read out the internal state. Their probabilities add without an interference term:
\begin{equation}
P_{\rm dist}=T^2+R^2 .
\label{eq:pdist}
\end{equation}
The photons share output 3 if one is transmitted and the other reflected, with probability $TR$, and likewise for output 4. Bunching is twice as probable for indistinguishable photons, and the coincidences are reduced by the corresponding amount, $2TR$.

\subsection{Visibility}

Subtract Eq.~(\ref{eq:pind}) from Eq.~(\ref{eq:pdist}):
\begin{equation}
P_{\rm dist}-P_{\rm ind}=T^2+R^2-(T^2-2TR+R^2)=2TR ,
\end{equation}
and divide by $P_{\rm dist}$, as Eq.~(\ref{eq:def}) requires:
\begin{equation}
V_0=\frac{2TR}{T^2+R^2} .
\label{eq:v0}
\end{equation}
The subscript marks perfect photons. For the 60:40 splitter,
\begin{align}
P_{\rm ind}&=(0.60-0.40)^2=0.04,\\
P_{\rm dist}&=0.36+0.16=0.52,\\
V_0&=\frac{0.48}{0.52}=\frac{12}{13}=0.9231 .
\end{align}
The visibility is 92.3 percent. Out of 100000 pairs, with ideal detectors, one expects on average 52000 coincidences for distinguishable photons and 4000 for indistinguishable ones. Exchanging $T$ and $R$ changes nothing, so it does not matter which path carries the 60 percent.

The normalisation is part of the answer. The fringe-type ratio $(P_{\rm dist}-P_{\rm ind})/(P_{\rm dist}+P_{\rm ind})$ gives $0.48/0.56=0.857$ for the same data. A quoted visibility can be compared directly with Eq.~(\ref{eq:v0}) only if it was normalised to the distinguishable rate.

\section{Comparison of estimate and exact result}

To compare the two, write $T=(1+\varepsilon)/2$ and $R=(1-\varepsilon)/2$. Then $2TR=(1-\varepsilon^2)/2$ and $T^2+R^2=(1+\varepsilon^2)/2$, so
\begin{equation}
V_0=\frac{1-\varepsilon^2}{1+\varepsilon^2} .
\label{eq:eps}
\end{equation}
The difference from the estimate is
\begin{equation}
V_0-(1-2\varepsilon^2)
=\frac{1-\varepsilon^2-(1-2\varepsilon^2)(1+\varepsilon^2)}{1+\varepsilon^2}
=\frac{2\varepsilon^4}{1+\varepsilon^2} .
\end{equation}
At $\varepsilon=0.20$ this is $0.0032/1.04=0.0031$, which is the gap between 0.9231 and 0.92. The estimate had the right numerator, $P_{\rm ind}=\varepsilon^2$. Its error comes from holding $P_{\rm dist}$ at 0.50 when it is 0.52.

The estimate fails for strong imbalance. It reaches zero at $\varepsilon=1/\sqrt2\approx0.71$ and then turns negative, whereas Eq.~(\ref{eq:eps}) stays positive until $\varepsilon=1$. In that opposite limit, $R\ll1$, Eq.~(\ref{eq:v0}) gives $V_0\approx2R$. Nearly all pairs are then transmitted together, and the weak double reflection can cancel only a small part of their amplitude.

Equation~(\ref{eq:eps}) also shows how accurately the splitting ratio must be known. Its slope is
\begin{equation}
\frac{dV_0}{d\varepsilon}=-\frac{4\varepsilon}{(1+\varepsilon^2)^2} ,
\end{equation}
which vanishes at balance but equals $-0.74$ at $\varepsilon=0.20$. A change of 0.02 in $T$ changes $\varepsilon$ by 0.04 and $V_0$ by about 0.03. The full formula gives 0.950 at $T=0.58$ and 0.891 at $T=0.62$.

\section{Imperfect photons}

\subsection{Partial overlap}

Let the photons have internal states $|u\rangle$ and $|v\rangle$ that are neither equal nor orthogonal. Decompose the second one as $|v\rangle=\alpha|u\rangle+\beta|u_\perp\rangle$, with $\alpha=\langle u|v\rangle$ and $|\alpha|^2+|\beta|^2=1$. We assume that the splitter acts alike on all internal states involved. The $\alpha$ part then has two photons in state $u$ and the $\beta$ part has one, before and after the splitter. The two parts stay orthogonal and their coincidence probabilities add. With the overlap $I=|\alpha|^2$,
\begin{align}
P(I)&=I(T-R)^2+(1-I)(T^2+R^2)\nonumber\\
&=T^2+R^2-2TR\,I ,
\end{align}
so that
\begin{equation}
V=1-\frac{P(I)}{P(0)}=I\,V_0 .
\label{eq:overlap}
\end{equation}
If the internal states fluctuate from pair to pair, $I$ is replaced by its average. If, in addition, the two photons of a pair fluctuate independently of each other, with density matrices $\rho_1=\sum_jp_j|u_j\rangle\langle u_j|$ and $\rho_2=\sum_kq_k|v_k\rangle\langle v_k|$, this average is $\sum_{jk}p_jq_k|\langle u_j|v_k\rangle|^2={\rm Tr}(\rho_1\rho_2)$.

Equation~(\ref{eq:overlap}) separates the splitter from the source. A visibility of 0.923 behind this 60:40 coupler means $I=1$; behind a balanced coupler it would mean $I=0.923$. In this model the overlap is found by dividing the visibility by $V_0$.

\subsection{Dephasing}

Consider photons from an emitter with decay rate $\Gamma$ whose phase $\phi$ drifts at random during the emission. The photon amplitude is $\sqrt\Gamma\,e^{-\Gamma t/2}e^{i\phi(t)}$ for $t>0$. For a freely diffusing phase the average of $e^{i[\phi(t)-\phi(t')]}$ is $e^{-\gamma^*|t-t'|}$, which defines the pure dephasing rate $\gamma^*$. Each photon then has the density matrix
\begin{equation}
\rho(t,t')=\Gamma e^{-\Gamma(t+t')/2-\gamma^*|t-t'|} .
\end{equation}
The overlap is ${\rm Tr}\rho^2=\iint\rho(t,t')^2\,dt\,dt'$. The regions $t>t'$ and $t<t'$ contribute equally; with $s=t-t'$ in the first,
\begin{align}
I&=2\Gamma^2\int_0^\infty e^{-(\Gamma+2\gamma^*)s}ds
\int_0^\infty e^{-2\Gamma t'}dt'\nonumber\\
&=\frac{2\Gamma^2}{(\Gamma+2\gamma^*)\,2\Gamma}
=\frac{\Gamma}{\Gamma+2\gamma^*} .
\label{eq:deph}
\end{align}
This is a ratio of linewidths. The field correlation $\int\rho(t'+s,t')\,dt'$ decays as $e^{-(\Gamma/2+\gamma^*)|s|}$, and its Fourier transform is a Lorentzian of full width $(\Gamma+2\gamma^*)/2\pi$ in frequency. Without dephasing the width is $\Gamma/2\pi$. Thus $I$ is the natural linewidth divided by the homogeneous linewidth.

\subsection{Detuning and delay}

Without dephasing, let the second photon be delayed by $\tau\ge0$ and detuned by the angular frequency $\delta$. The overlap amplitude is
\begin{equation}
\Gamma e^{\Gamma\tau/2}\int_\tau^\infty e^{-(\Gamma+i\delta)t}dt
=\frac{\Gamma\,e^{-\Gamma\tau/2}e^{-i\delta\tau}}{\Gamma+i\delta},
\end{equation}
and its squared modulus is
\begin{equation}
I=\frac{e^{-\Gamma\tau}}{1+\delta^2/\Gamma^2} .
\label{eq:det}
\end{equation}

\section{Numbers for a silicon colour centre}

The T centre in silicon emits near 1.3 $\mu$m with a lifetime of about 1 $\mu$s. As inputs for the calculation we set the wavelength to 1326 nm (photon energy 0.935 eV) and the lifetime to exactly 1 $\mu$s. The natural linewidth is then $\Gamma/2\pi=0.159$ MHz. The remaining source and detector parameters below are chosen for illustration, and each effect is taken alone with the others switched off.

For a homogeneous linewidth of 1.0 MHz, Eq.~(\ref{eq:deph}) gives $I=0.159$ and $V=0.159\times0.923=0.147$. A simulation with randomly drifting phases gave an overlap of $0.160\pm0.002$, in agreement. These values assume that photons are counted at all arrival times. Accepting only photons within a window after the excitation raises $V$, to 0.149 for 5 $\mu$s and 0.295 for 1 $\mu$s, at the cost of counts; $V/V_0$ is then the overlap of the gated photons only. A detuning of 0.10 MHz has $\delta/\Gamma=0.628$, so $I=0.717$ and $V=0.662$. As a wavelength shift this detuning is only $5.9\times10^{-4}$ pm: long photons without dephasing are spectrally narrow and must match in colour correspondingly well. In return they tolerate delay. A path mismatch of 1.0 mm in a waveguide of group index 4.0 delays one photon by 13 ps, and the visibility falls by only $1.2\times10^{-5}$.

\subsection{Extra photons and dark counts}

Suppose each source sometimes emits more than one photon, all in the same internal state. Let $\mu$ be its mean photon number and $g$ its normalised pair correlation, $\langle n(n-1)\rangle=g\mu^2$. At low detection efficiency the coincidence rate is proportional to $\langle a_3^\dagger a_4^\dagger a_4a_3\rangle$. With $a_3=U_{11}a_1+U_{12}a_2$ and $a_4=U_{21}a_1+U_{22}a_2$,
\begin{equation}
a_4a_3=U_{11}U_{21}a_1^2+A\,a_1a_2+U_{12}U_{22}a_2^2 .
\end{equation}
If the sources have no fixed phase, the cross terms between these three contributions average to zero. The first and last each give $TRg\mu^2$, and the middle one gives $(T-R)^2\mu^2$, or $(T^2+R^2)\mu^2$ when photons from different sources are distinguishable. Hence
\begin{equation}
V=\frac{2TR}{T^2+R^2+2TRg} .
\end{equation}
For $g=0.02$ this is $0.48/(0.52+0.0096)=0.906$. Extra photons in an internal state orthogonal to that of the wanted ones do more harm, because they do not interfere with them either: if each source emits one wanted photon and occasionally one such extra photon, the same $g$ gives $V\approx0.888$.

Next let each photon be detected with probability $\eta$, and let each detector fire falsely with probability $d$ per time window. If one photon reaches each detector, both fire with probability about $(\eta+d)^2$. If both photons reach the same detector, both fire with probability about $(2\eta+d)d$. Weighting these by $P$ and $1-P$ gives $\eta^2P+2\eta d+d^2$ to leading order in $\eta$ and $d$, so
\begin{equation}
V\approx\frac{2TR}{T^2+R^2+2d/\eta+(d/\eta)^2} .
\end{equation}
A dark rate of 10 per second in a window of 5.0 $\mu$s gives $d=5.0\times10^{-5}$. With $\eta=0.010$ one has $d/\eta=0.005$ and $V\approx0.906$. For small $\eta$ and $d$ the effect is set by $d/\eta$: the long lifetime requires a long window, which raises $d$, and a low detection probability $\eta$ raises the ratio further. For exactly one photon in each input, loss after the splitter, if it is the same in both runs, multiplies both coincidence rates by the same factor and cancels from $V$ when $d=0$. With extra photons and detectors that cannot count photons it does not cancel fully: for a source that emits one photon and occasionally a second one in the same state, with $g=0.02$, $V$ rises from 0.906 at small $\eta$ to 0.910 at $\eta=0.5$.

\subsection{Reading the result beside a real device}

Of the effects given numbers above, dephasing is the largest. The 92.3 percent is the limit set by a lossless 60:40 coupler, not a forecast for a T-centre source. The numbers also assume that a filter passes only the narrow zero-phonon line. A T centre emits most of its light into a broad phonon sideband, and these photons hardly interfere. If a fraction $w$ of the photons is in the zero-phonon line, the overlap without the filter is about $w^2$, even with no dephasing. For $w$ below 0.40 this costs more visibility than the dephasing does here. Perfect indistinguishability is a poor assumption here: the chosen width of 1.0 MHz is already about six times the natural one and lowers $V$ from 0.923 to 0.147. The lines of T centres in fabricated waveguides, recorded over long times, can be far wider than this. Part of such a width comes from slow wandering of the line. Two photons emitted by the same centre in quick succession, compared with the time scale of the wandering, share most of it, so for them the full width should not be inserted in Eq.~(\ref{eq:deph}). Photons from two separate centres do not share the wandering, and their average overlap depends on how the line positions are distributed. At fixed $\gamma^*$, Eq.~(\ref{eq:deph}) shows one remedy: an optical cavity that raises $\Gamma$ increases the overlap. The enhanced rate may be inserted in Eq.~(\ref{eq:deph}) only while the cavity decays much faster than the emitter-cavity coupling and $\gamma^*$; for a slower cavity the formula no longer applies and, at strong coupling, overestimates the overlap. Balancing the coupler would raise $V_0$ from 0.923 to 1, but with $I=0.159$ the visibility would rise only from 0.147 to 0.159. The numerical output lists most of the values used here.

\section*{Numbers as computed}
\begin{verbatim}
IDEAL 60:40 SPLITTER
transmittance T = 0.60, reflectance R = 0.40
both-transmitted probability T^2 = 0.3600
both-reflected probability R^2 = 0.1600
interference term 2TR = 0.4800
coincidence probability, identical = 0.0400
coincidence probability, distinguishable = 0.5200
each bunched outcome, identical = 0.4800
each bunched outcome, distinguishable = 0.2400
visibility (simulated) = 0.923077 = 92.31 percent
visibility as a fraction = 12/13
fringe-type ratio, same data = 0.8571
photon pairs = 100000
mean coincidences, identical = 4000
mean coincidences, distinguishable = 52000
SOURCE (rough T-centre regime)
wavelength = 1326 nm
photon energy = 0.935 eV
lifetime = 1.0 us
natural linewidth = 0.1592 MHz
NEGLECTED EFFECTS, ONE AT A TIME
homogeneous linewidth (chosen) = 1.0 MHz
pure dephasing rate = 2.642 per us
overlap with dephasing, formula = 0.1592
overlap, random phases = 0.1601 +- 0.0019
visibility with dephasing = 0.1469
detuning (chosen) = 0.10 MHz
detuning as wavelength shift = 5.86e-04 pm
overlap with detuning = 0.7170
visibility with detuning = 0.6618
path mismatch = 1.0 mm, group index = 4.0
delay = 13.34 ps
visibility loss from delay = 1.23e-05
g2(0) (chosen) = 0.020
visibility with extra photons = 0.9063
detection probability per photon = 0.010
dark rate = 10 per s, window = 5.0 us
dark probability per window = 5.00e-05
visibility with dark counts = 0.9057
visibility at T = 0.58: 0.9501
visibility at T = 0.62: 0.8911
\end{verbatim}
